Question: What gate bias gives an off-state shunt FET stack its highest power limit?

I have a model shunt switch on a matched 50 Ω line: 8 identical SOI n-MOSFETs in series from the line to ground. In the off state I want it to withstand as much line power as possible.

Data:
• threshold voltage Vt = 0.3 V
• gate–channel breakdown magnitude VB = 3.3 V (an assumed value): a gate lying VB below source or drain breaks down
• every gate is fed through a resistor large enough to block RF current
• all sources and drains sit at 0 V DC, and the gates at a DC voltage Vc

I was going to use Vc = −2.5 V, to keep the devices firmly off.

(a) Which Vc is best, and what is the power limit there?
(b) What is the limit at my −2.5 V?
(c) How many devices do I need for 20 W?

Answer:

Your bias is too negative. The RF voltage swings the gate both up towards turn-on and down towards breakdown, so the best bias lies midway between those two limits.

Premises: The signal is a sinusoid. Each device has equal, constant gate–source and gate–drain capacitances C. Capacitance to the substrate and leakage are neglected, and so is the off stack's admittance compared with 1/Z₀. A device counts as off while its gate is less than Vt above both source and drain. Drain–source breakdown is assumed not to come first.

Step 1: Where does the gate go?

No RF current flows through the gate resistor, so the currents through the two gate capacitances add to zero:

C d(vg − vs)/dt + C d(vg − vd)/dt = 0

Integrating, with the DC gate voltage as the constant, gives

vg = Vc + (vs + vd)/2

The gate's RF voltage is halfway between those of source and drain. With v = vd − vs,

vg − vs = Vc + v/2
vg − vd = Vc − v/2

Step 2: How much voltage does each device get?

The same RF current passes through N identical devices, each with the same capacitance between drain and source. The line voltage therefore divides equally. If its peak is U, each device sees a peak of U/N, and each gate-to-terminal voltage swings about Vc with amplitude

a = U/(2N)

Step 3: Apply both limits

Staying off: Vc + a ≤ Vt, so a ≤ Vt − Vc
No breakdown: Vc − a ≥ −VB, so a ≤ VB + Vc

The smaller margin sets the limit. Raising Vc shrinks the first margin and widens the second by the same amount, so the smaller one is largest when they are equal:

Vt − Vc = VB + Vc
Vc = −(VB − Vt)/2

At this bias a = (VB + Vt)/2, so the largest line peak is

U = 2Na = N(VB + Vt)

A sinusoid of peak U on a matched line carries the average power U²/(2Z₀). Hence

Pmax = N²(VB + Vt)²/(2Z₀)

(a) Best bias and power limit

Vc = −(3.3 V − 0.3 V)/2 = −1.50 V

U = 8 × (3.3 V + 0.3 V) = 28.8 V

Pmax = (28.8 V)²/(2 × 50 Ω) = 8.29 W, or 39.2 dBm

Check: the gate-to-terminal voltage swings by ±1.80 V about −1.50 V. It runs from −3.30 V to 0.300 V, which are exactly −VB and Vt. The drain–source peak is U/N = 3.60 V, and this is the voltage that the drain–source path must withstand.

(b) Your bias of −2.5 V

Margin to turn-on: Vt − Vc = 2.80 V
Margin to breakdown: VB + Vc = 0.800 V

Breakdown comes first, so a = 0.800 V. Then

U = 2Na = 2 × 8 × 0.800 V = 12.8 V

P = U²/(2Z₀) = 1.64 W

This is 0.198 of the limit in (a). At this drive the gate rises no higher than −1.70 V relative to either terminal, so the range from there up to Vt goes unused.

The same reasoning covers any bias error δ, measured from the best Vc. One margin becomes (VB + Vt)/2 − |δ| and the other grows, so for |δ| ≤ (VB + Vt)/2

P = Pmax [1 − 2|δ|/(VB + Vt)]²

The error counts equally in either direction: too high a bias lets the stack turn on, and too low a bias breaks it down.

(c) Devices needed for 20 W

The line peak at this power is

U = √(2Z₀P) = √(2 × 50 Ω × 20 W) = 44.7 V

At the best bias each device takes up to VB + Vt = 3.60 V, so

N ≥ 44.7 V / 3.60 V = 12.4

You need 13 devices, which gives a limit of 21.9 W. The gate bias stays at −1.50 V, because N does not enter the formula for Vc.